# Exciton polariton reflectivity with Pekar's boundary condition and a dead layer: test program

```python
"""Reflectivity of a crystal with a finite-mass exciton, behind a dead layer.

Result under test: with Pekar's condition (exciton polarization zero at the
inner face) the two transverse waves n1, n2 act as one effective index
    n_star = (n1*n2 + eps_b)/(n1 + n2),
and an exciton-free layer of phase phi turns the square-root singularity at
the longitudinal energy E_L into a two-sided cusp (the spike) when
    sin(2 phi) > 0  and
    cos(phi)^2 (1-n0^2) + sin(phi)^2 (eps_b - n0^2/eps_b) > 0.
Symbols: E_T, E_L transverse and longitudinal exciton energies (eV);
D = E_L^2 - E_T^2; mass = exciton mass / electron mass; gamma = damping (eV);
eps_b background constant; n0 = eps_b/n1 at E_L; thick = layer thickness (nm);
beta = E^2 E_T/(M c^2); phi = sqrt(eps_b) E thick/(hbar c).
Fields vary as exp(-i omega t), so decaying waves have Im n > 0.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.optimize import minimize_scalar
from scipy import constants as const

HBARC = const.hbar * const.c / const.e * 1e9          # eV nm
MC2 = const.m_e * const.c**2 / const.e                # eV
E_T, SPLIT, EPS_B = 2.550, 0.002, 8.0
MASS, GAMMA, THICK = 0.9, 5e-5, 15.0
E_L = E_T + SPLIT
D = E_L**2 - E_T**2
N_B = np.sqrt(EPS_B)


def beta_of(energy, mass):
    return energy**2 * E_T / (mass * MC2)


def decaying_root(square):
    n = np.sqrt(square)
    return np.where(n.imag < 0, -n, n)


def modes(energy, mass=MASS, gamma=GAMMA):
    energy = np.asarray(energy, dtype=complex)
    beta = beta_of(energy, mass)
    w = (energy**2 + 1j * energy * gamma - E_T**2) / beta
    root = np.sqrt((EPS_B - w)**2 + 4 * EPS_B * D / beta)
    return (decaying_root((EPS_B + w + root) / 2),
            decaying_root((EPS_B + w - root) / 2))


def pekar_index(energy, mass=MASS, gamma=GAMMA):
    n1, n2 = modes(energy, mass, gamma)
    return (n1 * n2 + EPS_B) / (n1 + n2)


def local_index(energy, gamma=GAMMA):
    energy = np.asarray(energy, dtype=complex)
    denominator = E_T**2 - energy**2 - 1j * energy * gamma
    return decaying_root(EPS_B * (1 + D / denominator))


def layer_r(energy, n_star, thick):
    r_front = (1 - N_B) / (1 + N_B)
    r_back = (N_B - n_star) / (N_B + n_star)
    turn = np.exp(2j * N_B * energy * thick / HBARC)
    return (r_front + r_back * turn) / (1 + r_front * r_back * turn)


def reflectivity(energy, thick=THICK, mass=MASS, gamma=GAMMA):
    return abs(layer_r(energy, pekar_index(energy, mass, gamma), thick))**2


# --- Test: direct finite-difference solution of the coupled equations -------
def finite_difference_r(energy, gamma, dead_steps, h, depth=25.0):
    count = dead_steps + int(depth / h)
    beta = beta_of(energy, MASS)
    detuning = E_T**2 - energy**2 - 1j * energy * gamma
    off = np.ones(count - 1)
    diag_field = np.full(count, -2 + h**2 * EPS_B, dtype=complex)
    diag_field[0] = -1 + h**2 * EPS_B / 2 + 1j * h
    field = sp.diags([off, diag_field, off], [-1, 0, 1])
    active = (np.arange(count) > dead_steps).astype(float)
    diag_pol = np.full(count, 2 + h**2 * detuning / beta, dtype=complex)
    pol = sp.diags([-off, diag_pol, -off], [-1, 0, 1])
    mask = sp.diags(active)
    pol = mask @ pol + sp.diags(1 - active)
    drive = mask * (-h**2 * EPS_B * D / beta)
    matrix = sp.bmat([[field, h**2 * mask], [drive, pol]], format="csc")
    rhs = np.zeros(2 * count, dtype=complex)
    rhs[0] = 2j * h
    return spsolve(matrix, rhs)[0] - 1


worst_fd = 0.0
GAMMA_FD = 5e-4          # strong damping so that the far end is not felt
for offset in (-1e-3, 0.5e-3, 1.7e-3, 2.0e-3, 2.4e-3):
    energy = E_T + offset
    step = energy * THICK / HBARC / 80
    for dead_steps, thick in ((0, 0.0), (80, THICK)):
        direct = finite_difference_r(energy, GAMMA_FD, dead_steps, step)
        formula = layer_r(energy, pekar_index(energy, MASS, GAMMA_FD), thick)
        worst_fd = max(worst_fd, abs(direct - formula))
assert worst_fd < 2e-3   # second-order grid error


# --- Test: energy flux, including the mechanical exciton part ---------------
def flux_parts(energy):
    n1, n2 = modes(energy, MASS, 0.0)
    surface = 2 / (1 + pekar_index(energy, MASS, 0.0))
    e1 = surface * (n2**2 - EPS_B) / (n2**2 - n1**2)
    e2 = surface * (n1**2 - EPS_B) / (n1**2 - n2**2)
    factor = beta_of(energy, MASS) / (EPS_B * D)
    return [float(n.real * abs(e)**2
                  * (1 + factor * abs(n**2 - EPS_B)**2))
            for n, e in ((n1, e1), (n2, e2))]


flux = {}
for offset in (-5e-4, 5e-4, 1e-3):
    flux[offset] = flux_parts(E_L + offset)
    lost = 1 - reflectivity(E_L + offset, 0.0, MASS, 0.0)
    assert abs(sum(flux[offset]) - lost) < 1e-8
n1_low, n2_low = modes(E_L - 5e-4, MASS, 0.0)
n1_high, n2_high = modes(E_L + 5e-4, MASS, 0.0)
assert abs(n2_low.real) < 1e-8 and n2_low.imag > 0
assert n2_high.real > 0 and abs(n2_high.imag) < 1e-8


# --- Test: square-root slopes on the two sides of E_L -----------------------
def cusp_slopes(thick, mass):
    """Change of R per sqrt(meV), just below and just above E_L."""
    beta = beta_of(E_L, mass)
    n1_sq = EPS_B + D / beta
    n0 = EPS_B / np.sqrt(n1_sq)
    phi = N_B * E_L * thick / HBARC
    c2, s2 = np.cos(phi)**2, np.sin(phi)**2
    q = c2 * (1 + n0)**2 + s2 * (N_B + n0 / N_B)**2
    scale = (1 - EPS_B / n1_sq) * np.sqrt(
        2 * EPS_B * E_L / (beta * n1_sq) * 1e-3)
    below = -4 * n0 * (EPS_B - 1) * np.sin(2 * phi) / (N_B * q**2)
    above = -4 * (c2 * (1 - n0**2) + s2 * (EPS_B - n0**2 / EPS_B)) / q**2
    return below * scale, above * scale


tiny = 1e-6              # meV
for thick, mass in ((0., .9), (8., .9), (15., .9), (60., .9), (0., .1),
                    (15., .1)):
    center = reflectivity(E_L, thick, mass, 0.0)
    measured = [(reflectivity(E_L + sign * tiny * 1e-3, thick, mass, 0.0)
                 - center) / np.sqrt(tiny) for sign in (-1, 1)]
    predicted = cusp_slopes(thick, mass)
    size = max(abs(np.array(predicted)))
    for got, want in zip(measured, predicted):
        assert abs(got - want) < 0.02 * size
assert max(cusp_slopes(15., .9)) < 0       # spike
assert cusp_slopes(60., .9)[0] > 0         # layer too thick: no cusp maximum at E_L
assert cusp_slopes(0., .1)[1] > 0          # light exciton: n0 > 1

# --- Test: large-mass law inside the gap and the position of the dip --------
HEAVY = MASS * 1e6
phi_L = N_B * E_L * THICK / HBARC


def gap_energy(u):
    return np.sqrt(E_T**2 + D * np.cos(u)**2)


for u in (0.2, 0.6, 1.0):
    energy = gap_energy(u)
    shape = np.cos(u - phi_L)**2 + EPS_B * np.sin(u - phi_L)**2
    law = (4 * EPS_B * np.sqrt(beta_of(energy, HEAVY) / D)
           / (np.cos(u) * shape))
    actual = 1 - reflectivity(energy, THICK, HEAVY, 0.0)
    assert abs(actual / law - 1) < 0.02
dip = minimize_scalar(
    lambda u: 1e3 * (float(reflectivity(gap_energy(u), THICK, HEAVY, 0.0))
                     - 1), bounds=(0.2, 1.0), method="bounded",
    options={"xatol": 1e-7})
shift_found = dip.x - phi_L
shift_law = np.tan(phi_L) / (2 * (EPS_B - 1) - 1 / np.cos(phi_L)**2)
assert abs(shift_found / shift_law - 1) < 0.1

# --- Spike finder: maximum nearest E_L, minima (or scan ends) beside it -----
OFFSETS = np.arange(-950, 2001) * 0.002               # meV from E_L
ENERGIES = E_L + OFFSETS * 1e-3


def find_spike(values):
    inner = np.where((values[1:-1] > values[:-2])
                     & (values[1:-1] > values[2:]))[0] + 1
    inner = [i for i in inner if abs(OFFSETS[i]) < 0.35]
    if not inner:
        return None
    top = min(inner, key=lambda i: abs(OFFSETS[i]))
    left = right = top
    while left > 0 and values[left - 1] < values[left]:
        left -= 1
    while right < len(values) - 1 and values[right + 1] < values[right]:
        right += 1
    height = values[top] - max(values[left], values[right])
    return [(OFFSETS[i], values[i]) for i in (left, top, right)], height


def spike_height(**options):
    found = find_spike(reflectivity(ENERGIES, **options))
    return 0.0 if found is None else found[1]


main = find_spike(reflectivity(ENERGIES))
clean = find_spike(reflectivity(ENERGIES, gamma=0.0))
local = find_spike(abs(layer_r(ENERGIES, local_index(ENERGIES), THICK))**2)
local_height = 0.0 if local is None else local[1]
assert main is not None and main[1] > 0.1
assert clean is not None and abs(clean[0][1][0]) < 0.003
assert spike_height(thick=0.0) == 0.0
assert local_height < 0.2 * main[1]

# --- Printed numbers --------------------------------------------------------
print(f"E_T {E_T:.4f} eV, E_L {E_L:.4f} eV, eps_b {EPS_B:.1f}")
print(f"mass {MASS} m_e, damping {GAMMA*1e3:.3f} meV, layer {THICK} nm")
print(f"beta at E_L {beta_of(E_L, MASS):.4e} eV^2, D {D:.6f} eV^2")
n1_L = np.sqrt(EPS_B + D / beta_of(E_L, MASS))
print(f"no damping, at E_L: n1 {n1_L:.3f}, n0 {EPS_B/n1_L:.4f}")
print(f"layer phase phi at E_L {phi_L:.4f} rad")
for name, a, b in (("-0.5", n1_low, n2_low), ("+0.5", n1_high, n2_high)):
    print(f"no damping, E_L{name} meV: n1 {a:.3f}, n2 {b:.3f}")
for offset, parts in flux.items():
    print(f"no layer/damping, E_L{offset*1e3:+.1f} meV: flux into wave 1 "
          f"{parts[0]:.4f}, wave 2 {parts[1]:.4f}")
print(f"largest |r(grid)-r(formula)| {worst_fd:.1e}")
for thick in (0.0, THICK):
    low, high = cusp_slopes(thick, MASS)
    print(f"cusp slopes, {thick:.0f} nm: below {low:.4f}, above {high:.4f}"
          " per sqrt(meV)")
print("E-E_L (meV), R without layer, R with layer (damped)")
for x in (-1.5, -1.0, -0.6, -0.3, 0.0, 0.1, 0.3, 0.6, 1.0):
    e = E_L + x * 1e-3
    print(f"{x:+.1f}  {reflectivity(e, 0.0):.4f}  {reflectivity(e):.4f}")
for title, result in (("damped", main), ("no damping", clean)):
    for name, (x, value) in zip(("lower dip", "spike", "upper dip"),
                                result[0]):
        print(f"{title} {name}: E-E_L {x:+.3f} meV, R {value:.4f}")
    print(f"{title} spike height above higher dip {result[1]:.4f}")
matched = np.sqrt(E_L**2 * np.cos(phi_L)**2 + E_T**2 * np.sin(phi_L)**2)
print(f"phase-matching estimate of lower dip {(matched-E_L)*1e3:+.3f} meV")
print(f"heavy-mass dip shift in u: found {shift_found:.4f}, "
      f"law {shift_law:.4f} rad")
print(f"spike height in damped local model {local_height:.4f}")
for thick in (0.0, 5.0, 8.0, 12.0, 20.0):
    print(f"spike height, layer {thick:.0f} nm: "
          f"{spike_height(thick=thick):.4f}")
for gamma in (0.1, 0.2, 0.4):
    print(f"spike height, damping {gamma:.1f} meV: "
          f"{spike_height(gamma=gamma*1e-3):.4f}")
print(f"spike height, mass doubled: {spike_height(mass=2*MASS):.4f}")

# Sizes of neglected effects, from rough hydrogenic inputs
m_electron, m_hole, eps_static, neighbour = 0.2, 0.7, 9.0, 15.0
reduced = m_electron * m_hole / (m_electron + m_hole)
rydberg = const.value("Rydberg constant times hc in eV")
binding = rydberg * reduced / eps_static**2 * 1e3     # meV
radius = const.value("Bohr radius") * 1e9 * eps_static / reduced
k1 = n1_L * E_L / HBARC
kinetic = (HBARC * k1)**2 / (2 * MASS * MC2) * 1e3
ionizing = binding * 1e-3 / (radius * 1e-7) * 1e-3    # kV/cm
split_mev = SPLIT * 1e3
drift = EPS_B * split_mev * (1 / (neighbour - split_mev) - 1 / neighbour)
print(f"rough inputs: m_e* {m_electron}, m_h* {m_hole}, "
      f"static eps {eps_static}")
print(f"exciton binding {binding:.1f} meV, radius {radius:.2f} nm")
print(f"wave 1 at E_L: k*radius {k1*radius:.2f}, kinetic {kinetic:.2f} meV")
print(f"exciton binding energy/(e*radius) {ionizing:.0f} kV/cm")
print(f"equal resonance {neighbour:.0f} meV higher: eps_b drift across gap "
      f"{drift:.3f}")
for kelvin in (5, 300):
    print(f"kT at {kelvin} K: {const.k*kelvin/const.e*1e3:.2f} meV")
print("all good")
```

It prints:

```
E_T 2.5500 eV, E_L 2.5520 eV, eps_b 8.0
mass 0.9 m_e, damping 0.050 meV, layer 15.0 nm
beta at E_L 3.6111e-05 eV^2, D 0.010204 eV^2
no damping, at E_L: n1 17.046, n0 0.4693
layer phase phi at E_L 0.5487 rad
no damping, E_L-0.5 meV: n1 14.918+0.000j, n2 0.000+1.594j
no damping, E_L+0.5 meV: n1 18.962+0.000j, n2 1.254+0.000j
no layer/damping, E_L-0.5 meV: flux into wave 1 0.5380, wave 2 0.0000
no layer/damping, E_L+0.5 meV: flux into wave 1 0.2059, wave 2 0.7447
no layer/damping, E_L+1.0 meV: flux into wave 1 0.1272, wave 2 0.7819
largest |r(grid)-r(formula)| 4.8e-05
cusp slopes, 0 nm: below -0.0000, above -1.2838 per sqrt(meV)
cusp slopes, 15 nm: below -0.4931, above -1.3054 per sqrt(meV)
E-E_L (meV), R without layer, R with layer (damped)
-1.5  0.5657  0.2479
-1.0  0.5466  0.1282
-0.6  0.4706  0.0678
-0.3  0.3466  0.1426
+0.0  0.0491  0.3496
+0.1  0.0013  0.2674
+0.3  0.0251  0.2175
+0.6  0.0598  0.1993
+1.0  0.0909  0.1946
damped lower dip: E-E_L -0.616 meV, R 0.0676
damped spike: E-E_L -0.010 meV, R 0.3528
damped upper dip: E-E_L +1.118 meV, R 0.1944
damped spike height above higher dip 0.1584
no damping lower dip: E-E_L -0.628 meV, R 0.0832
no damping spike: E-E_L +0.000 meV, R 0.5319
no damping upper dip: E-E_L +1.232 meV, R 0.1961
no damping spike height above higher dip 0.3359
phase-matching estimate of lower dip -0.544 meV
heavy-mass dip shift in u: found 0.0494, law 0.0484 rad
spike height in damped local model 0.0000
spike height, layer 0 nm: 0.0000
spike height, layer 5 nm: 0.0000
spike height, layer 8 nm: 0.0427
spike height, layer 12 nm: 0.0996
spike height, layer 20 nm: 0.2636
spike height, damping 0.1 meV: 0.0950
spike height, damping 0.2 meV: 0.0273
spike height, damping 0.4 meV: 0.0000
spike height, mass doubled: 0.2362
rough inputs: m_e* 0.2, m_h* 0.7, static eps 9.0
exciton binding 26.1 meV, radius 3.06 nm
wave 1 at E_L: k*radius 0.67, kinetic 2.06 meV
exciton binding energy/(e*radius) 85 kV/cm
equal resonance 15 meV higher: eps_b drift across gap 0.164
kT at 5 K: 0.43 meV
kT at 300 K: 25.85 meV
all good
```
